\section*{Adiabatic bond-charge dynamical matrix of the diamond structure}

\subsection*{Statement}

A diamond-structure crystal has primitive-cell volume $\Omega=a^3/4$. Each cell holds two ions of mass $M$ and charge $+2Ze$, and four massless bond charges $-Ze$ at the bond midpoints. The charges interact through short-range forces and through Coulomb forces divided by a constant $\varepsilon$. Let $u$ (6 components) and $v$ (12 components) be the ion and bond-charge amplitudes of a wave $e^{i(\mathbf q\cdot\mathbf x-\omega t)}$, with $\mathbf x$ the equilibrium position. The blocks $D_{ii},D_{ib},D_{bi}=D_{ib}^\dagger,D_{bb}$ are force constants, not divided by masses. If $D_{bb}$ is positive definite, then
\begin{equation}
M\omega^2u=D\,u,\qquad D=D_{ii}-D_{ib}D_{bb}^{-1}D_{bi}.
\end{equation}
Moreover:
\begin{enumerate}
\item the correction $-D_{ib}D_{bb}^{-1}D_{bi}$ is negative semidefinite;
\item as $\mathbf q\to0$, $D$ annihilates uniform translations of the ions (acoustic sum rule);
\item the Born charges vanish, and the zone-centre optical modes have no LO--TO splitting.
\end{enumerate}
For items 2 and 3 the part $A_{bb}$ of $D_{bb}$ without macroscopic field, defined below, is also taken to be positive definite.

\subsection*{The blocks}

Write $z_s=2Z$ for ions, $z_s=-Z$ for bond charges, and $\mathsf H(\mathbf r)=\nabla\nabla(1/r)$. The second derivatives of the pair energies $z_sz_{s'}e^2/(4\pi\varepsilon_0\varepsilon r)$ give the Coulomb part
\begin{equation}
D^{C}_{ss'}=\frac{e^2}{4\pi\varepsilon_0\varepsilon}\Big[-z_sz_{s'}\sum_{\mathbf r}{}'\mathsf H(\mathbf r)e^{i\mathbf q\cdot\mathbf r}+\delta_{ss'}z_s\sum_{s''}z_{s''}\sum_{\mathbf r}{}'\mathsf H(\mathbf r)\Big].
\end{equation}
Here $\mathbf r$ runs over the vectors from a site $s$ to the sites of the other sublattice named, the prime omits $\mathbf r=0$, and the last sum is taken over neutral cells. The products $z_sz_{s'}$ are $4Z^2$, $-2Z^2$ and $Z^2$ for ion--ion, ion--bond-charge and bond-charge pairs, so the Coulomb part of every block is proportional to $Z^2/\varepsilon$. Short-range force constants are added to each block.

\subsection*{Elimination and sign}

The equations of motion are
\begin{equation}
M\omega^2u=D_{ii}u+D_{ib}v,\qquad 0=D_{bi}u+D_{bb}v,
\end{equation}
with zero on the left of the second because the bond charges have no mass. Hence $v=-D_{bb}^{-1}D_{bi}u$, and substitution gives (1). With $y=D_{bi}u$,
\begin{equation}
-u^\dagger D_{ib}D_{bb}^{-1}D_{bi}u=-y^\dagger D_{bb}^{-1}y\le0,
\end{equation}
because the inverse of a positive definite matrix is positive definite. This proves item 1.

\subsection*{Long-wave limit}

In reciprocal space the sum of $\mathsf H e^{i\mathbf q\cdot\mathbf r}$ contains the term $-(4\pi/\Omega)\hat{\mathbf q}\hat{\mathbf q}^T$ from zero reciprocal-lattice vector. The remainder is analytic at $\mathbf q=0$. The full 18-dimensional matrix therefore tends to
\begin{equation}
A+\gamma ww^T,\qquad \gamma=\frac{e^2}{\varepsilon_0\varepsilon\Omega},\qquad w_s=z_s\hat{\mathbf q},
\end{equation}
where $A$ is real, symmetric and independent of $\hat{\mathbf q}$. The term in $\gamma$ is the effect of the macroscopic field.

Let $\varphi=w_i^Tu+w_b^Tv$. The bond-charge equation becomes $A_{bi}u+A_{bb}v+\gamma w_b\varphi=0$. Solving for $v$ and inserting it in $\varphi$ gives
\begin{equation}
\varphi=\frac{p^Tu}{1+\gamma\eta},\qquad p=w_i-A_{ib}A_{bb}^{-1}w_b,\qquad \eta=w_b^TA_{bb}^{-1}w_b .
\end{equation}
The force on the ions then yields
\begin{equation}
D(\mathbf q\to0)=\bar A+\frac{\gamma}{1+\gamma\eta}\,pp^T,\qquad \bar A=A_{ii}-A_{ib}A_{bb}^{-1}A_{bi}.
\end{equation}

Define the Born tensor $\mathsf Z^*_\kappa$ by the cell dipole $e\sum_\kappa\mathsf Z^*_\kappa\mathbf u_\kappa$ of ions and bond charges, with $v$ relaxed at zero macroscopic field, $v=-A_{bb}^{-1}A_{bi}u$. Projecting this dipole on $\hat{\mathbf q}$ shows that $p_\kappa=\mathsf Z_\kappa^{*T}\hat{\mathbf q}$.

\subsection*{Sum rule and Born charge}

Displace every site by $\mathbf t$. Neutrality, $2(2Z)-4Z=0$, makes the $\gamma$ term vanish, and translation invariance gives $A_{ii}t+A_{ib}t=0$ and $A_{bi}t+A_{bb}t=0$, where $t$ repeats $\mathbf t$ on each site of the block. The second relation says that the relaxed bond charges follow, $v=t$. The first then gives $\bar At=0$, and the dipole is $e\mathbf t\sum_sz_s=0$. Therefore
\begin{equation}
\mathsf Z_1^*+\mathsf Z_2^*=0,\qquad p^Tt=0,\qquad D(\mathbf q\to0)\,t=0,
\end{equation}
which proves item 2.

Inversion about a bond midpoint exchanges the two ion sublattices and maps each bond-charge sublattice onto itself. It turns a displacement $\mathbf u$ of ion 1 into $-\mathbf u$ of ion 2 and reverses the dipole, so $\mathsf Z_2^*(-\mathbf u)=-\mathsf Z_1^*\mathbf u$ and $\mathsf Z_1^*=\mathsf Z_2^*$. With (8), both tensors are zero. Hence $p=0$ and $D(\mathbf q\to0)=\bar A$ for every direction $\hat{\mathbf q}$.

Tetrahedral site symmetry makes each $3\times3$ block of $\bar A$ a multiple of the unit matrix. Together with the sum rule,
\begin{equation}
\bar A=\frac{\lambda_o}{2}\begin{pmatrix}1&-1\\-1&1\end{pmatrix}\otimes\mathbf 1_3 .
\end{equation}
Its eigenvalues are $0$ and $\lambda_o$, each threefold. Longitudinal and transverse optical modes share $M\omega^2=\lambda_o$, which proves item 3.

\subsection*{Illustration: a four-parameter model of silicon}

Let $t=\sqrt3a/4$ now denote the bond length and $r=t/2$. Following Weber's form, the short-range energy consists of $\phi_{ii}$ for neighbouring ions, with $\phi_{ii}'(t)=0$; $\phi_{ib}$ for an ion and an adjacent bond charge; and, for each pair of bond charges around an ion,
\begin{equation}
\frac{\beta}{8s_0^2}\left(\mathbf X_b\cdot\mathbf X_{b'}+s_0^2\right)^2,\qquad s_0^2=\frac{r^2}{3},
\end{equation}
with $\mathbf X_b$ pointing from the ion to the bond charge. The parameters are $\phi_{ii}''$, $\phi_{ib}''$, $\beta$ and $Z^2/\varepsilon$.

\emph{Equilibrium.} Put $G=Z^2e^2/(4\pi\varepsilon_0\varepsilon)$ and write the Coulomb energy per cell as $-4\alpha G/t$. At zero pressure $4\phi_{ii}(t)+8\phi_{ib}(t/2)-4\alpha G/t$ is stationary, so $\phi_{ib}'(r)=-\alpha G/t^2$. To find $\alpha$, use $1/r=(2/\sqrt\pi)\int_0^\infty e^{-s^2r^2}ds$ with lengths in units of $a/2$, where face-centred cubic lattice points are integer triples of even sum. Summing over all pairs with $\theta_d=\sum_ne^{-s^2(n+d)^2}$ and $\bar\theta_d=\sum_n(-1)^ne^{-s^2(n+d)^2}$ gives
\begin{equation}
\alpha=\frac{\sqrt3}{4\sqrt\pi}\int_0^\infty[6-J(s)]\,ds,
\end{equation}
\begin{equation}
J=3(\theta_0^3+\bar\theta_0^3)+2\theta_{1/2}^3+3\theta_0\theta_{1/2}^2-8(\theta_{1/4}^3+\bar\theta_{1/4}^3).
\end{equation}
The 6 removes the self-energies. The result is $\alpha=$ 4.453.

\emph{Optical mode.} Take $\mathbf u_1=-\mathbf u_2$. This pattern is even under inversion about each bond midpoint, whereas a bond-charge displacement there is odd, so $v=0$ and the correction vanishes. The Coulomb part also vanishes. The static term in (2) is isotropic and traceless at an ion. Each ion--ion sum, with its $\hat{\mathbf q}$ term removed, is isotropic with trace $4\pi/\Omega$, hence equal to $(4\pi/3\Omega)\mathbf 1$ both within and between the ion sublattices; these cancel for opposite displacements. Since the four unit bond vectors satisfy $\sum\hat{\mathbf b}\hat{\mathbf b}^T=\tfrac43\mathbf 1$, and the bending energy of one displaced ion is $\beta u^2$,
\begin{equation}
\lambda_o=\frac83\phi_{ii}''+\frac43\phi_{ib}''+2\beta-\frac{16}{3}\frac{\alpha G}{t^3}.
\end{equation}

\emph{Uniform ion motion.} For $\mathbf u_1=\mathbf u_2$ with bond charges held, the ion--ion springs drop out and the two Coulomb sums add. The eigenvalue of $A_{ii}$ is
\begin{equation}
\lambda_u=\frac43\phi_{ib}''+2\beta-\frac{16}{3}\frac{\alpha G}{t^3}-\frac{32\pi G}{3\Omega}.
\end{equation}
By the sum rule, the correction in this channel is $-\lambda_u$.

\emph{Numbers.} Assumed model parameters are $a=$ 5.4 Å, $Z^2/\varepsilon=$ 0.18 and, in units of $e^2/(4\pi\varepsilon_0\Omega)=$ 5.86 N/m, $\phi_{ii}''=$ 18.6, $\phi_{ib}''=$ 19.5 and $\beta=$ 8.6; $A_{bb}$ is assumed positive definite. The ion mass is 28.086 amu. Then:
\begin{itemize}
\item for uniform ion motion, $\lambda_u=$ 141 N/m, and the correction reduces it to zero;
\item for the optical modes, the correction is zero and $\lambda_o=$ 467 N/m.
\end{itemize}
The common LO and TO wavenumber is
\begin{equation}
\tilde\nu=\frac{1}{2\pi c}\sqrt{\frac{\lambda_o}{M}},
\end{equation}
which equals 531 cm$^{-1}$ in this model. This is 1.03 times the compiled TO frequency of silicon, 517 cm$^{-1}$ (300 K; Ioffe Institute).